# Filled Hydrogenic Shells, the Thomas–Fermi Energy and Scott's Correction: a numerical check

```python
"""
Result under test (Hartree atomic units): Z noninteracting electrons with spin
in the field -Z/r have ground-state energy
    E(Z) = -(3/2)**(1/3) Z**(7/3) + Z**2/2 + O(Z**(5/3)).
The first term is the Thomas-Fermi (TF) energy, the second Scott's correction.
Symbols: N electron number; nu number of full shells; x filled fraction of the
next shell; a = (3N/2)**(1/3); mu Fermi energy; lam defined by
mu = -Z**2/(2 lam**2); k local Fermi momentum; rho = Z r.
The screened test field is -(Z/r) exp(-Z**(1/3) r), mu = -0.05 Z**(4/3).
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, eigvalsh
from scipy.optimize import brentq

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def fill_levels(charge, electrons):
    """Fill hydrogenic levels from below; return energy, nu and x."""
    left, n, energy = electrons, 1, 0.0
    while left >= 2 * n * n:
        energy -= 2 * n * n * charge**2 / (2 * n * n)
        left -= 2 * n * n
        n += 1
    energy -= left * charge**2 / (2 * n * n)
    return energy, n - 1, left / (2 * n * n)


def thomas_fermi_coulomb(charge, lam):
    """Electron number and energy by radial quadrature of the TF density."""
    radius = 2 * lam**2 / charge

    def integrand(theta, want_energy):
        r = radius * np.sin(theta)**2
        jacobian = 2 * radius * np.sin(theta) * np.cos(theta)
        k = np.sqrt(2 * charge / radius) / np.tan(theta)
        density = k**3 / (3 * np.pi**2)
        value = density
        if want_energy:
            value = k**5 / (10 * np.pi**2) - charge * density / r
        return 4 * np.pi * r**2 * value * jacobian

    return tuple(quad(integrand, 0, np.pi / 2, args=(flag,),
                      epsabs=1e-10, epsrel=1e-10)[0] for flag in (False, True))


def radial_levels(l, size, scale, screening):
    """Levels divided by Z**2, on a Lagrange-Laguerre mesh in rho."""
    j = np.arange(size)
    nodes = eigh_tridiagonal(2.0 * j + 1, j[1:].astype(float),
                             eigvals_only=True)
    gap = nodes[:, None] - nodes[None, :]
    np.fill_diagonal(gap, 1.0)
    sign = (-1.0)**(j[:, None] + j[None, :])
    second = sign * (nodes[:, None] + nodes[None, :]) / (
        np.sqrt(np.outer(nodes, nodes)) * gap**2)
    np.fill_diagonal(second, (4 + (4 * size + 2) * nodes - nodes**2)
                     / (12 * nodes**2))
    rho = scale * nodes
    potential = l * (l + 1) / (2 * rho**2) - np.exp(-screening * rho) / rho
    return eigvalsh(second / (2 * scale**2) + np.diag(potential))


# The radial equation itself gives the hydrogenic levels and degeneracy.
for l in range(4):
    levels = radial_levels(l, 90, 5.0, 0.0)
    for n in range(l + 1, 6):
        assert abs(levels[n - l - 1] + 1 / (2 * n**2)) < 1e-7

# Closed shells: explicit filling against the inverse-cubic expansion.
for nu in range(1, 9):
    number = sum(2 * n * n for n in range(1, nu + 1))
    energy, found, fraction = fill_levels(number, number)
    a = (1.5 * number)**(1 / 3)
    assert found == nu and fraction == 0
    error = energy / number**2 + a - 0.5 + 1 / (12 * a)
    assert abs(error) < 1 / (4000 * a**5) + 1e-12

# All fillings: the remainder beyond two terms has order Z**(5/3).
scaled_remainders = []
for Z in list(range(10, 3001)) + [10**5, 10**6]:
    energy, nu, x = fill_levels(Z, Z)
    a = (1.5 * Z)**(1 / 3)
    remainder = (energy / Z**2 + a - 0.5) * a
    assert abs(remainder - (x * (1 - x) - 1 / 12)) < 0.1 / a
    if 1000 <= Z <= 3000:
        scaled_remainders.append(remainder)

# TF quadrature: total energy, slices assigned to shells, and deepest slice.
Z = 28
a = (1.5 * Z)**(1 / 3)
tf_number, tf_energy = thomas_fermi_coulomb(Z, a)
assert abs(tf_number - Z) < 1e-6
assert abs(tf_energy + 1.5**(1 / 3) * Z**(7 / 3)) < 1e-5
deep_number, deep_energy = thomas_fermi_coulomb(Z, 0.5)
assert abs(deep_number - 1 / 12) < 1e-8
assert abs(deep_energy + Z**2 / 2) < 1e-6
lower = (deep_number, deep_energy)
for n in range(1, 5):
    upper = thomas_fermi_coulomb(Z, n + 0.5)
    assert abs(upper[0] - lower[0] - (2 * n * n + 1 / 6)) < 1e-6
    assert abs(upper[1] - lower[1] + Z**2) < 1e-5
    lower = upper

# At fixed Fermi energy, quantum minus TF is Z**2/2 up to order Z**2/lam.
edge_results = []
for lam in (5.2, 10.5, 20.8, 40.3):
    mu = -Z**2 / (2 * lam**2)
    quantum = sum(2 * n * n * (-Z**2 / (2 * n * n) - mu)
                  for n in range(1, int(lam) + 1))
    number, energy = thomas_fermi_coulomb(Z, lam)
    difference = (quantum - energy + mu * number) / Z**2
    t = lam - int(lam) - 0.5
    formula = 0.5 + (t*t - 1/12) / lam + (t/12 - t**3/3) / lam**2
    assert abs(difference - formula) < 1e-7
    edge_results.append((lam, difference))

# A smoothly screened nucleus: different leading term, same Scott constant.
FERMI = 0.05
turning = brentq(lambda s: np.exp(-s) / s - FERMI, 0.1, 10)


def screened_phase_space(root):
    s = root**2
    k_squared = max(0.0, 2 * (np.exp(-s) / s - FERMI))
    return 4 * s**2 * k_squared**2.5 / (15 * np.pi) * 2 * root


leading = quad(screened_phase_space, 0, np.sqrt(turning),
               epsabs=1e-11, epsrel=1e-11)[0]


def screened_quantum_sum(cube_root, size, scale):
    """Sum of (level - mu)/Z**2 over occupied spin orbitals."""
    mu = -FERMI / cube_root**2
    total, l = 0.0, 0
    while True:
        levels = radial_levels(l, size, scale, 1 / cube_root**2)
        occupied = levels[levels < mu]
        if len(occupied) == 0:
            return total
        total += 2 * (2 * l + 1) * np.sum(occupied - mu)
        l += 1


screened_results = []
for cube_root in (10, 20, 40):
    total = screened_quantum_sum(cube_root, 5 * cube_root + 40,
                                 0.5 * cube_root)
    difference = total + leading * cube_root
    # Bound allows a remainder of order Z**(-1/3) whose coefficient varies
    # unevenly with Z; three rows do not show its form.
    assert abs(difference - 0.5) < 0.3 / cube_root
    screened_results.append((cube_root, total, difference))
check = screened_quantum_sum(20, 180, 8.0)
assert abs(check - screened_results[1][1]) < 1e-5
assert abs(leading - 1.5**(1 / 3)) > 0.1

# Worked example and tables.
exact, nu, x = fill_levels(Z, Z)
one = -1.5**(1 / 3) * Z**(7 / 3)
scott = Z**2 / 2
third = -Z**2 / (12 * a)
print("Noninteracting model, Z = N =", Z)
print("full shells nu =", nu)
print(f"a = (3N/2)^(1/3) = {a:.6f}")
print(f"coefficient (3/2)^(1/3) = {1.5**(1/3):.6f}")
print(f"exact energy = {exact:.4f} hartree")
print(f"leading term = {one:.4f} hartree")
print(f"TF energy by quadrature = {tf_energy:.4f} hartree")
print(f"Scott term = {scott:.4f} hartree")
print(f"two-term energy = {one + scott:.4f} hartree")
print(f"third term, closed shell = {third:.4f} hartree")
print(f"three-term energy = {one + scott + third:.4f} hartree")
print(f"one-term relative error = {100*(one/exact-1):.3f} %")
print(f"two-term relative error = {100*((one+scott)/exact-1):.3f} %")
print(f"exact energy = {exact*HARTREE_EV:.1f} eV")
print(f"two-term energy = {(one+scott)*HARTREE_EV:.1f} eV")
print(f"Scott term = {scott*HARTREE_EV:.1f} eV")
print(f"TF slice lam<1/2: electrons = {deep_number:.6f}")
print(f"TF slice lam<1/2: energy = {deep_energy:.4f} hartree")
print(f"TF slice lam<1/2: outer radius = {0.5/Z:.6f} bohr")
print("Z, nu, x, exact, two-term (hartree), remainder*a/Z^2")
for charge in (10, 20, 28, 60, 85, 110):
    e, shells, part = fill_levels(charge, charge)
    two = -1.5**(1/3) * charge**(7/3) + charge**2 / 2
    scaled = (e - two) * (1.5 * charge)**(1/3) / charge**2
    print(f"{charge:4d} {shells} {part:.4f} {e:.3f} {two:.3f} {scaled:.5f}")
print("remainder*a/Z^2 for Z = 1000 to 3000:")
print(f"minimum = {min(scaled_remainders):.5f}")
print(f"maximum = {max(scaled_remainders):.5f}")
print("Coulomb field, fixed mu: lam, (quantum-TF)/Z^2")
for lam, difference in edge_results:
    print(f"{lam:5.1f} {difference:.6f}")
print(f"Screened field: -mu/Z^(4/3) = {FERMI:.2f} hartree")
print(f"Screened field: Z^(7/3) coefficient = {-leading:.6f}")
print("Z^(1/3), quantum sum/Z^2, (quantum-TF)/Z^2")
for cube_root, total, difference in screened_results:
    print(f"{cube_root:3d} {total:.6f} {difference:.6f}")
print("no test failed")
```

Running it gives:

```
Noninteracting model, Z = N = 28
full shells nu = 3
a = (3N/2)^(1/3) = 3.476027
coefficient (3/2)^(1/3) = 1.144714
exact energy = -2352.0000 hartree
leading term = -2725.2049 hartree
TF energy by quadrature = -2725.2049 hartree
Scott term = 392.0000 hartree
two-term energy = -2333.2049 hartree
third term, closed shell = -18.7954 hartree
three-term energy = -2352.0003 hartree
one-term relative error = 15.868 %
two-term relative error = -0.799 %
exact energy = -64001.2 eV
two-term energy = -63489.7 eV
Scott term = 10666.9 eV
TF slice lam<1/2: electrons = 0.083333
TF slice lam<1/2: energy = -392.0000 hartree
TF slice lam<1/2: outer radius = 0.017857 bohr
Z, nu, x, exact, two-term (hartree), remainder*a/Z^2
  10 2 0.0000 -200.000 -196.621 -0.08333
  20 2 0.5556 -1022.222 -1042.893 0.16057
  28 3 0.0000 -2352.000 -2333.205 -0.08333
  60 4 0.0000 -14400.000 -14333.057 -0.08333
  85 4 0.5000 -32512.500 -32751.745 0.16666
 110 5 0.0000 -60500.000 -60316.159 -0.08333
remainder*a/Z^2 for Z = 1000 to 3000:
minimum = -0.08333
maximum = 0.16671
Coulomb field, fixed mu: lam, (quantum-TF)/Z^2
  5.2 0.500690
 10.5 0.492063
 20.8 0.500357
 40.3 0.498916
Screened field: -mu/Z^(4/3) = 0.05 hartree
Screened field: Z^(7/3) coefficient = -0.514118
Z^(1/3), quantum sum/Z^2, (quantum-TF)/Z^2
 10 -4.644776 0.496402
 20 -9.784119 0.498236
 40 -20.065556 0.499155
no test failed
```
